# Following the phases of an oxygen-open system as oxygen potential falls: test program

```python
"""Phase diagram of an A-B-O system open to oxygen.

Result under test: at oxygen potential mu the stable phases are the lower
convex hull of phi = (E - mu*N_O)/M against x = N_B/M, where M = N_A + N_B.
As mu falls, the hull changes only at the oxygen potentials of the
three-phase triangles of the closed A-B-O diagram.
E: formation energy at 0 K in eV per formula unit; r = N_O/M;
mu: eV per O atom, zero at half an O2 molecule at 0 K.
A2O3 lies roughly in the regime of Ga2O3; B is a model metal.
"""
from fractions import Fraction as Fr
from math import exp, gcd, lcm, log, pi, sqrt, sin, cos, radians
import numpy as np
from scipy import constants as sc
from scipy.optimize import linprog
from scipy.spatial import ConvexHull

# name: (N_A, N_B, N_O, E)
PHASES = {
    "A": (1, 0, 0, Fr(0)), "B": (0, 1, 0, Fr(0)),
    "AB": (1, 1, 0, Fr("-0.6")), "A2O3": (2, 0, 3, Fr("-11.0")),
    "BO": (0, 1, 1, Fr("-2.5")), "B3O4": (0, 3, 4, Fr("-9.4")),
    "B2O3": (0, 2, 3, Fr("-6.6")), "BA2O4": (2, 1, 4, Fr("-13.8")),
    "ABO3": (1, 1, 3, Fr("-8.9")), "AB2O4": (1, 2, 4, Fr("-11.3")),
}


def reduce_phases(phases):
    """Return x, E/M and r for every phase."""
    return {n: (Fr(b, a + b), e / (a + b), Fr(o, a + b))
            for n, (a, b, o, e) in phases.items()}


def defect(points, c, left, right):
    """Height of c above the line left-right is e_gap - mu*r_gap."""
    (xl, el, rl), (xr, er, rr) = points[left], points[right]
    xc, ec, rc = points[c]
    w = (xc - xl) / (xr - xl)
    return ec - (1 - w) * el - w * er, rc - (1 - w) * rl - w * rr, w


def hull_below(points, mu):
    """Vertices of the lower hull at a potential infinitesimally below mu."""
    best = {}
    for name, (x, e, r) in points.items():
        key = (e - mu * r, r)
        if x not in best or key < best[x][0]:
            best[x] = (key, name)
    chain = []
    for x in sorted(best):
        name = best[x][1]
        while len(chain) >= 2:
            e_gap, r_gap, _ = defect(points, chain[-1], chain[-2], name)
            if (e_gap - mu * r_gap, r_gap) < (0, 0):
                break
            chain.pop()
        chain.append(name)
    return chain


def next_event(points, chain, mu):
    """Highest potential below mu at which a phase enters or leaves."""
    trials = [(chain[i], chain[i - 1], chain[i + 1])
              for i in range(1, len(chain) - 1)]
    for left, right in zip(chain, chain[1:]):
        trials += [(j, left, right) for j in points if j not in chain
                   and points[left][0] <= points[j][0] <= points[right][0]]
    roots = []
    for trial in trials:
        e_gap, r_gap, _ = defect(points, *trial)
        if r_gap != 0 and e_gap / r_gap < mu:
            roots.append((e_gap / r_gap, trial))
    return max(roots) if roots else None


def track(phases, start=Fr(0)):
    """List of (mu, phases of the triangle, hull before, hull after)."""
    points = reduce_phases(phases)
    chain, mu, events = hull_below(points, start), start, []
    while True:
        found = next_event(points, chain, mu)
        if found is None:
            return events
        mu, trial = found
        after = hull_below(points, mu)
        events.append((mu, trial, chain, after))
        chain = after


def balance(phases, trial):
    """Integer reaction coefficients, products positive, O released."""
    c, left, right = trial
    _, r_gap, w = defect(reduce_phases(phases), c, left, right)
    sign = 1 if r_gap > 0 else -1
    metals = {n: phases[n][0] + phases[n][1] for n in trial}
    coef = {c: Fr(-sign, metals[c]), left: sign * (1 - w) / metals[left],
            right: sign * w / metals[right], "O": abs(r_gap)}
    coef = {n: v for n, v in coef.items() if v != 0}
    scale = lcm(*[v.denominator for v in coef.values()])
    whole = {n: int(v * scale) for n, v in coef.items()}
    common = gcd(*whole.values())
    return {n: v // common for n, v in whole.items()}


def reaction_text(coef):
    def side(sign):
        return " + ".join((f"{abs(v)} " if abs(v) > 1 else "") + n
                          for n, v in coef.items() if v * sign > 0)
    return side(-1) + " -> " + side(1)


def linear_program(phases, mu, n_a, n_b, skip=None, n_o=None):
    """Minimise sum n_j (E_j - mu N_O,j) over formula-unit amounts n_j."""
    rows = [v for n, v in phases.items() if n != skip]
    cost = [float(v[3] - mu * v[2]) for v in rows]
    matrix, target = [[v[0] for v in rows], [v[1] for v in rows]], [n_a, n_b]
    if n_o is not None:
        matrix.append([v[2] for v in rows])
        target.append(n_o)
    return linprog(cost, A_eq=np.array(matrix, float),
                   b_eq=np.array(target, float), method="highs")


def hull_value(points, chain, x, mu):
    """Hull energy and oxygen content per metal atom at composition x."""
    xs = [float(points[n][0]) for n in chain]
    phi = [float(points[n][1] - mu * points[n][2]) for n in chain]
    oxygen = [float(points[n][2]) for n in chain]
    return np.interp(float(x), xs, phi), np.interp(float(x), xs, oxygen)


def closed_triangles(phases):
    """Triangles of the closed diagram that do not contain O2, with mu."""
    full = phases | {"O2": (0, 0, 2, Fr(0))}
    names = list(full)
    xyz = np.array([[b / (a + b + o), o / (a + b + o), float(e) / (a + b + o)]
                    for a, b, o, e in full.values()])
    hull = ConvexHull(xyz)
    found = []
    for corners, (_, n_o, n_e, offset) in zip(hull.simplices, hull.equations):
        members = {names[i] for i in corners}
        if n_e < -1e-9 and "O2" not in members:
            found.append((-(n_o + offset) / n_e, members))
    return sorted(found, key=lambda item: -item[0])


def check_path(phases, events):
    points = reduce_phases(phases)
    triangles = closed_triangles(phases)
    assert len(triangles) == len(events)
    for (mu_closed, members), (mu, trial, _, _) in zip(triangles, events):
        assert abs(mu_closed - float(mu)) < 1e-8
        assert members == set(trial)
    for mu, trial, _, _ in events:
        coef = balance(phases, trial)
        solid = {n: v for n, v in coef.items() if n != "O"}
        assert coef["O"] > 0
        for k in (0, 1, 2):
            total = sum(v * phases[n][k] for n, v in solid.items())
            assert total + (coef["O"] if k == 2 else 0) == 0
        assert sum(v * phases[n][3] for n, v in solid.items()) \
            + coef["O"] * mu == 0
    edges = [Fr(0)] + [ev[0] for ev in events] + [events[-1][0] - 1]
    chains = [events[0][2]] + [ev[3] for ev in events]
    previous = np.inf
    for high, low, chain in zip(edges, edges[1:], chains):
        mu = (high + low) / 2
        stable = set()
        for name, (a, b, o, e) in phases.items():
            own = float(e - mu * o)
            rivals = linear_program(phases, mu, a, b, skip=name)
            everyone = linear_program(phases, mu, a, b)
            assert rivals.success and everyone.success
            if own < rivals.fun - 1e-8:
                stable.add(name)
            value, _ = hull_value(points, chain, points[name][0], mu)
            assert abs(everyone.fun / (a + b) - value) < 1e-8
        assert stable == set(chain)
        h = Fr(1, 1000)
        up = linear_program(phases, mu + h, 0.5, 0.5).fun
        down = linear_program(phases, mu - h, 0.5, 0.5).fun
        content = -(up - down) / (2 * float(h))
        assert abs(content - hull_value(points, chain, 0.5, mu)[1]) < 1e-5
        assert content <= previous + 1e-5
        previous = content


points = reduce_phases(PHASES)
events = track(PHASES)
check_path(PHASES, events)

# Inverse Legendre transform against a closed-system minimisation.
fixed_oxygen = 1.3
closed = linear_program(PHASES | {"O2": (0, 0, 2, Fr(0))}, 0, 0.5, 0.5,
                        n_o=fixed_oxygen).fun
back = max(hull_value(points, hull_below(points, m), 0.5, m)[0]
           + float(m) * fixed_oxygen for m in [Fr(0)] + [e[0] for e in events])
assert abs(closed - back) < 1e-8

# O2 bounds the range of mu: no minimum exists above zero.
with_gas = PHASES | {"O2": (0, 0, 2, Fr(0))}
assert linear_program(with_gas, Fr("-0.1"), 0.5, 0.5).success
assert not linear_program(with_gas, Fr("0.1"), 0.5, 0.5).success

# Reference energies: shifting a metal's origin in element and compounds alike
# changes no event; an error in the metal's energy alone does not drop out.
# An oxygen error shifts every event.
delta = Fr("0.2")
moved_metals = {n: (a, b, o, e + 7 * a - 3 * b)
                for n, (a, b, o, e) in PHASES.items()}
moved_oxygen = {n: (a, b, o, e + delta * o)
                for n, (a, b, o, e) in PHASES.items()}
assert [e[0] for e in track(moved_metals)] == [e[0] for e in events]
assert [e[0] for e in track(moved_oxygen, delta)] == \
    [e[0] + delta for e in events]

# Division by all atoms gives a wrong set of stable phases.
mu_wrong = Fr("-0.5")
all_atoms = {n: (Fr(b, a + b), (e - mu_wrong * o) / (a + b + o), Fr(0))
             for n, (a, b, o, e) in PHASES.items()}
wrong_set = hull_below(all_atoms, Fr(0))
right_set = hull_below(points, mu_wrong)
assert set(wrong_set) != set(right_set)

# Ideal gases: energies in eV, pressures in Pa.
T = 1200.0
kT = sc.k * T / sc.e
ANGSTROM = 1e-10


def gas_mu(pressure, mass, q_internal):
    wave = sc.h / sqrt(2 * pi * mass * sc.k * T)
    return kT * log(pressure * wave**3 / (sc.k * T * q_internal))


def q_vibration(quantum):
    return 1 / (1 - exp(-quantum / kT))


o2_mass, o2_bond, o2_quantum = 32 * sc.atomic_mass, 1.21, 0.196
inertia = o2_mass / 4 * (o2_bond * ANGSTROM)**2
theta = sc.hbar**2 / (2 * inertia * sc.k)
q_o2 = 3 * T / (2 * theta) * q_vibration(o2_quantum)
mu_bar = gas_mu(sc.bar, o2_mass, q_o2) / 2

# The same potential from explicit sums over box, rotor and oscillator levels.
box = 50e-9
n_box = np.arange(1, 80001, dtype=float)
z_box = np.exp(-(sc.h * n_box / box)**2 / (8 * o2_mass * sc.k * T)).sum()
odd = np.arange(1, 400, 2)
z_rot = ((2 * odd + 1) * np.exp(-theta * odd * (odd + 1) / T)).sum()
z_vib = np.exp(-o2_quantum * np.arange(200) / kT).sum()
number = sc.bar * box**3 / (sc.k * T)
mu_sum = -kT / 2 * log(z_box**3 * 3 * z_rot * z_vib / number)
assert abs(mu_sum - mu_bar) < 1e-4   # wall and rotor corrections are smaller


def oxygen_torr(mu):
    return sc.bar / sc.torr * exp(2 * (float(mu) - mu_bar) / kT)


def mu_from_torr(pressure):
    return gas_mu(pressure * sc.torr, o2_mass, q_o2) / 2


for trial_mu in (-1.0, -3.0):
    assert abs(mu_from_torr(oxygen_torr(trial_mu)) - trial_mu) < 1e-10

# Rough thermal free energies: Einstein quanta in eV, and melting of A.
quanta_oxide = (0.025, 0.030, 0.050)
quanta_metal = {"A": (0.015, 0, 0), "B": (0, 0.025, 0),
                "AB": (0.020, 0.025, 0)}
latent_heat, melting_point = 0.06, 300.0
melt_gain = -latent_heat * (T / melting_point - 1)


def with_heat(name):
    a, b, o, e = PHASES[name]
    quanta = quanta_metal.get(name, quanta_oxide)
    free = sum(3 * n * kT * log(1 - exp(-q / kT))
               for n, q in zip((a, b, o), quanta) if n)
    free += melt_gain if name == "A" else 0.0
    return a, b, o, Fr(f"{float(e) + free:.6f}")


warm = {n: with_heat(n) for n in PHASES}
warm_points = reduce_phases(warm)
warm_events = track(warm)
check_path(warm, warm_events)

# Vapour of the suboxide A2O above A2O3, from rough molecular data.
bond, angle, vapour_energy = 1.8, radians(140), -0.9
masses = np.array([70.0, 70.0, 16.0])
place = bond * np.array([[sin(angle / 2), cos(angle / 2), 0],
                         [-sin(angle / 2), cos(angle / 2), 0], [0, 0, 0]])
place -= masses @ place / masses.sum()
tensor = sum(m * (r @ r * np.eye(3) - np.outer(r, r))
             for m, r in zip(masses, place))
moments = np.linalg.eigvalsh(tensor) * sc.atomic_mass * ANGSTROM**2
q_vapour = sqrt(pi) / 2 * np.prod(np.sqrt(2 * moments * sc.k * T)) / sc.hbar**3
for quantum in (0.100, 0.060, 0.020):
    q_vapour *= q_vibration(quantum)
vapour_bar = gas_mu(sc.bar, masses.sum() * sc.atomic_mass, q_vapour)


def suboxide_torr(mu):
    drive = float(warm["A2O3"][3]) - 2 * float(mu) - vapour_energy
    return sc.bar / sc.torr * exp((drive - vapour_bar) / kT)


# Printed example.
mu_show = Fr("-1.25")
show_hull = hull_below(points, mu_show)
print(f"phases; phi and height above hull at mu = {float(mu_show):.2f} eV")
print("name, E (eV/f.u.), x_B, O/metal, phi, height (eV/metal atom)")
for name, (x, e, r) in points.items():
    phi = float(e - mu_show * r)
    height = phi - hull_value(points, show_hull, x, mu_show)[0]
    print(f"{name:6s}{float(PHASES[name][3]):7.1f}{float(x):7.3f}"
          f"{float(r):7.3f}{phi:8.4f}{abs(height):8.4f}")
print("hull just below mu = 0:", " ".join(events[0][2]))
print("reactions as mu falls | hull afterwards")
for i, (mu, trial, _, after) in enumerate(events, 1):
    print(f"{i}: {reaction_text(balance(PHASES, trial))} | {' '.join(after)}")
print(f"T = {T:.0f} K, kT = {kT:.4f} eV, mu_O at 1 bar O2 = {mu_bar:.3f} eV")
print("event, mu (eV), p_O2 (Torr), O/metal after at x_B = 0.5")
for i, (mu, _, _, after) in enumerate(events, 1):
    content = hull_value(points, after, 0.5, mu)[1]
    print(f"{i}: {float(mu):.3f}  {oxygen_torr(mu):.1e}  {content:.3f}")
print("with rough thermal free energies: event, mu (eV), p_O2 (Torr)")
warm_mu = {reaction_text(balance(warm, t)): m for m, t, _, _ in warm_events}
for i, (mu, trial, _, _) in enumerate(events, 1):
    moved = warm_mu.get(reaction_text(balance(PHASES, trial)))
    print(f"{i}: absent" if moved is None else
          f"{i}: {float(moved):.3f}  {oxygen_torr(moved):.1e}")
for label, pressure in (("air", 160.0), ("vacuum", 1e-6)):
    mu = Fr(mu_from_torr(pressure))
    print(f"{label}: p_O2 = {pressure:.1e} Torr, mu = {float(mu):.3f} eV")
    print("  0 K energies:", " ".join(hull_below(points, mu)),
          "| thermal:", " ".join(hull_below(warm_points, mu)))
print(f"wrong all-atom hull at mu = {float(mu_wrong)} eV:",
      " ".join(wrong_set), "| right:", " ".join(right_set))
print(f"closed energy, x_B = 0.5, O/metal = {fixed_oxygen}: "
      f"{closed:.4f} eV; from inverse transform {back:.4f} eV")
density = oxygen_torr(events[-1][0]) * sc.torr / (sc.k * T)
print(f"O2 molecules per m^3 at last 0 K-energy event: {density:.1e}")
mixing = kT * log(2)
release = [abs(float(defect(points, *ev[1])[1])) for ev in events]
print(f"for phases of fixed composition: mixing bound kT ln2 = {mixing:.3f} eV/metal atom; bound on mu shift "
      f"{mixing / max(release):.2f} to {mixing / min(release):.2f} eV")
print(f"melting of A lowers its free energy by {-melt_gain:.2f} eV/atom")
print("A2O vapour (Torr) in vacuum and at last two thermal events:",
      " ".join(f"{suboxide_torr(m):.1e}" for m in
               (mu_from_torr(1e-6), warm_events[-2][0], warm_events[-1][0])))
print("success")
```

Output:

```
phases; phi and height above hull at mu = -1.25 eV
name, E (eV/f.u.), x_B, O/metal, phi, height (eV/metal atom)
A         0.0  0.000  0.000  0.0000  3.6250
B         0.0  1.000  0.000  0.0000  1.4667
AB       -0.6  0.500  0.000 -0.3000  2.2750
A2O3    -11.0  0.000  1.500 -3.6250  0.0000
BO       -2.5  1.000  1.000 -1.2500  0.2167
B3O4     -9.4  1.000  1.333 -1.4667  0.0000
B2O3     -6.6  1.000  1.500 -1.4250  0.0417
BA2O4   -13.8  0.333  1.333 -2.9333  0.0000
ABO3     -8.9  0.500  1.500 -2.5750  0.0000
AB2O4   -11.3  0.667  1.333 -2.1000  0.1056
hull just below mu = 0: A2O3 ABO3 B2O3
reactions as mu falls | hull afterwards
1: 3 B2O3 -> 2 B3O4 + O | A2O3 ABO3 B3O4
2: A2O3 + 2 ABO3 -> 2 BA2O4 + O | A2O3 BA2O4 ABO3 B3O4
3: 6 ABO3 -> 3 BA2O4 + B3O4 + 2 O | A2O3 BA2O4 B3O4
4: B3O4 -> 3 BO + O | A2O3 BA2O4 BO
5: BO -> B + O | A2O3 BA2O4 B
6: BA2O4 -> A2O3 + B + O | A2O3 B
7: A2O3 + 2 B -> 2 AB + 3 O | A2O3 AB B
8: A2O3 -> 2 A + 3 O | A AB B
T = 1200 K, kT = 0.1034 eV, mu_O at 1 bar O2 = -1.355 eV
event, mu (eV), p_O2 (Torr), O/metal after at x_B = 0.5
1: -1.000  7.2e+05  1.500
2: -1.200  1.5e+04  1.500
3: -1.300  2.2e+03  1.333
4: -1.900  2.0e-02  1.250
5: -2.500  1.8e-07  1.000
6: -2.800  5.4e-10  0.750
7: -3.267  6.5e-14  0.000
8: -3.667  2.9e-17  0.000
with rough thermal free energies: event, mu (eV), p_O2 (Torr)
1: -1.297  2.3e+03
2: -1.497  4.8e+01
3: -1.597  6.9e+00
4: -2.197  6.3e-05
5: -2.748  1.5e-09
6: -3.048  4.5e-12
7: -3.523  4.6e-16
8: -3.748  5.9e-18
air: p_O2 = 1.6e+02 Torr, mu = -1.435 eV
  0 K energies: A2O3 BA2O4 B3O4 | thermal: A2O3 ABO3 B3O4
vacuum: p_O2 = 1.0e-06 Torr, mu = -2.411 eV
  0 K energies: A2O3 BA2O4 BO | thermal: A2O3 BA2O4 BO
wrong all-atom hull at mu = -0.5 eV: A2O3 BA2O4 B3O4 | right: A2O3 ABO3 B2O3
closed energy, x_B = 0.5, O/metal = 1.3: -4.1700 eV; from inverse transform -4.1700 eV
O2 molecules per m^3 at last 0 K-energy event: 2.3e+05
for phases of fixed composition: mixing bound kT ln2 = 0.072 eV/metal atom; bound on mu shift 0.05 to 0.43 eV
melting of A lowers its free energy by 0.18 eV/atom
A2O vapour (Torr) in vacuum and at last two thermal events: 1.4e-11 3.0e-02 2.3e+00
success
```
